**Jones spectrum tested against exact Compton kinematics**

The program tests $dN/(dt\,dx)=(3\sigma_Tcn/\Gamma)F$ for an electron of energy $E=\gamma mc^2$ in an isotropic gas of photons with energy $\varepsilon$ and density $n$. Here $x$ is the scattered photon energy divided by $E$, $\Gamma=4\gamma\varepsilon/(mc^2)$, $q=x/[\Gamma(1-x)]$, and $F=2q\ln q+(1+2q)(1-q)+(1-q)(\Gamma q)^2/[2(1+\Gamma q)]$. It asserts by quadrature the change of variable from angle to $x$ and the average over photon directions. It also asserts that a Monte Carlo calculation with full boosts agrees with the binned spectrum within 1 percent for $\gamma=10^4$ and $\Gamma=0.1$, 1 and 100; the printed deviations are below 0.2 percent. Two cases outside the assumed regime must deviate at least three times more, and they show 34 and 2.5 percent. Further assertions cover the Thomson limit, the large-$\Gamma$ integrals, and the peak at $1-x\approx2/\Gamma$ with height $\tfrac38\sigma_Tcn$. For 1 TeV electrons and 10 eV photons the output puts the peak at 987 GeV, while the mean photon energy is 714 GeV. The share of photons above $x=0.9$ grows slowly, from 0.35 at $\Gamma=10^2$ to 0.84 at $\Gamma=10^8$.

## Check in Python

```python
"""
Jones spectrum of inverse Compton scattering, tested against exact kinematics.

An electron of energy E = gamma m c^2 meets isotropic photons of energy eps
and density n.  With x = (scattered photon energy)/E,
G = 4 gamma eps/(m c^2) and q = x/(G (1-x)), the result under test is
    dN/(dt dx) = (3 sigma_T c n / G) F,
    F = 2 q ln q + (1+2q)(1-q) + (1-q) (G q)^2 / (2 (1+G q)),
for 0 < x < G/(1+G).  For G >> 1 it peaks at 1-x = 2/G.
k is the incident photon energy in the electron rest frame over m c^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy


def shape(q, G):
    g = G * q
    return (2 * xlogy(q, q) + (1 + 2 * q) * (1 - q)
            + 0.5 * (1 - q) * g * g / (1 + g))


def shape_x(x, G):
    return shape(x / (G * (1 - x)), G)


def integral(G, low=0.0, high=None, weight=lambda x: 1.0):
    """Integral of weight(x) F dx, using u = -ln(1-x)."""
    u_top = np.log1p(G)
    u_low = min(-np.log1p(-low), u_top)
    u_high = u_top if high is None else min(-np.log1p(-high), u_top)

    def integrand(u):
        q = min(np.expm1(u) / G, 1.0)
        return weight(-np.expm1(-u)) * shape(q, G) * np.exp(-u)
    return quad(integrand, u_low, u_high, epsabs=1e-14,
                epsrel=1e-10, limit=300)[0]


def upper_peak(G):
    """Position q and height F of the maximum near the upper edge."""
    found = minimize_scalar(lambda q: -shape(q, G), bounds=(0.2, 0.99),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, -found.fun


# ---- change of variable from angle to x, and average over directions ----
def klein_nishina(cos_chi, k):
    """d sigma / d Omega in units of r_e^2."""
    ratio = 1 / (1 + k * (1 - cos_chi))
    return 0.5 * ratio**2 * (ratio + 1 / ratio - 1 + cos_chi**2)


def sigma_x(x, k):
    """d sigma / dx in units of pi r_e^2."""
    s = x / (k * (1 - x))
    return (2 + x * x / (1 - x) - 2 * s + s * s) / k


for k, x_cut in ((0.3, 0.2), (3.0, 0.6), (40.0, 0.95)):
    cos_cut = 1 - x_cut / (k * (1 - x_cut))
    by_angle = quad(lambda c: 2 * klein_nishina(c, k), cos_cut, 1)[0]
    by_x = quad(lambda x: sigma_x(x, k), 0, x_cut)[0]
    assert abs(by_angle / by_x - 1) < 1e-7

for G, x in ((0.5, 0.1), (5.0, 0.6), (200.0, 0.97)):
    k_min = x / (2 * (1 - x))
    average = 8 / G**2 * quad(lambda k: k * sigma_x(x, k), k_min, G / 2)[0]
    assert abs(average / (8 * shape_x(x, G) / G) - 1) < 1e-7

# ---- exact kinematics, all incidence angles, no head-on approximation ----
rng = np.random.default_rng(12345)


def deviation(G, gamma, samples=1_500_000):
    """Sum over bins of |exact - Jones| divided by the Jones total rate."""
    beta = np.sqrt(1 - 1 / gamma**2)
    mu = rng.uniform(-1, 1, samples)
    flux = 1 - beta * mu
    k = G / 4 * flux
    log_range = np.log1p(2 * k)
    one_minus_cos = np.expm1(rng.random(samples) * log_range) / k
    cos_chi = 1 - one_minus_cos
    sin_chi = np.sqrt(np.clip(1 - cos_chi**2, 0, None))
    ratio = 1 / (1 + k * one_minus_cos)
    rate = (flux * 0.75 * klein_nishina(cos_chi, k)
            * log_range / (k * ratio))
    cos_in = (mu - beta) / flux
    sin_in = np.sqrt(1 - mu**2) / (gamma * flux)
    phi = rng.uniform(0, 2 * np.pi, samples)
    cos_out = cos_in * cos_chi + sin_in * sin_chi * np.cos(phi)
    x = k * ratio * (1 + beta * cos_out)
    q_edges = np.linspace(0, 1, 11)**2
    edges = G * q_edges / (1 + G * q_edges)
    jones = np.array([3 / G * integral(G, a, b)
                      for a, b in zip(edges[:-1], edges[1:])])
    edges[0], edges[-1] = -1.0, 10.0
    exact = np.histogram(x, bins=edges, weights=rate)[0] / samples
    return np.abs(exact - jones).sum() / jones.sum()


good = {G: deviation(G, 1e4) for G in (0.1, 1.0, 100.0)}
assert max(good.values()) < 0.01      # sampling noise is a few 1e-3
slow_electron = deviation(1.0, 2.0)
hard_photon = deviation(100.0, 50.0)
assert slow_electron > 3 * good[1.0]
assert hard_photon > 3 * good[100.0]

# ---- Thomson limit ----
G = 1e-4
assert abs(3 / G * integral(G) - 1) < 1e-3
mean_small = integral(G, weight=lambda x: x) / integral(G)
assert abs(mean_small / (G / 3) - 1) < 1e-3

# ---- Klein-Nishina limit ----
G = 1e6
total = integral(G)
assert abs(total - 0.5 * (np.log(G) - 0.5)) < 1e-3
assert abs(integral(G, weight=lambda x: 1 - x) - 2 / 3) < 1e-3
for a in (0.5, 0.9):
    limit = a / 2 - a * a / 4 - 0.5 * np.log(1 - a)
    assert abs(integral(G, 0, a) - limit) < 1e-3
    assert abs(shape_x(a, G) - 1 - a * a / (2 * (1 - a))) < 1e-3
q_peak, f_peak = upper_peak(G)
x_peak = G * q_peak / (1 + G * q_peak)
assert abs((1 - x_peak) * G - 2) < 1e-3
assert abs(3 * f_peak / G - 3 / 8) < 1e-3
for gap in (1e-3, 1e-4, 1e-5):
    assert abs(gap * shape_x(1 - gap, 1e8) - 0.5) < 2e-3

# ---- growth of the upper peak ----
G_equal = brentq(lambda g: upper_peak(g)[1] - 1, 3, 20)
shares = {g: integral(g, 0.9) / integral(g) for g in (1e2, 1e4, 1e6, 1e8)}
assert np.all(np.diff(list(shares.values())) > 0)

# ---- worked example ----
eV = const.e
rest = const.m_e * const.c**2 / eV
sigma_T = const.physical_constants["Thomson cross section"][0]
eps, density = 10.0, 1e12
base_rate = density * const.c * sigma_T
print(f"photon energy = {eps:.1f} eV")
print(f"photon density = {density:.1e} m^-3")
print(f"electron rest energy = {rest:.1f} eV")
print(f"Thomson cross section = {sigma_T:.5e} m^2")
print(f"n c sigma_T = {base_rate:.4e} s^-1")
for name, energy in (("1 GeV", 1e9), ("1 TeV", 1e12)):
    gamma = energy / rest
    G = 4 * gamma * eps / rest
    total = integral(G)
    mean = integral(G, weight=lambda x: x) / total
    median = brentq(lambda x: integral(G, 0, x) / total - 0.5,
                    1e-9, G / (1 + G))
    print(f"[{name}] gamma = {gamma:.5e}")
    print(f"[{name}] Gamma = {G:.5f}")
    print(f"[{name}] upper edge x = {G / (1 + G):.5f}")
    print(f"[{name}] total rate / (n c sigma_T) = {3 * total / G:.5f}")
    print(f"[{name}] total rate = {base_rate * 3 * total / G:.4e} s^-1")
    print(f"[{name}] mean x = {mean:.5f}")
    print(f"[{name}] mean photon energy = {mean * energy / 1e9:.5g} GeV")
    print(f"[{name}] median x = {median:.5f}")
    if G < 1:
        q_grid = np.linspace(1e-6, 1, 2000)
        assert np.all(np.diff(shape(q_grid, G)) < 0)
        print(f"[{name}] (4/3) gamma^2 eps = "
              f"{4 / 3 * gamma**2 * eps / 1e9:.5g} GeV")
    else:
        q_peak, f_peak = upper_peak(G)
        x_peak = G * q_peak / (1 + G * q_peak)
        print(f"[{name}] peak q = {q_peak:.5f}")
        print(f"[{name}] peak x = {x_peak:.5f}")
        print(f"[{name}] estimate 1 - 2/Gamma = {1 - 2 / G:.5f}")
        print(f"[{name}] peak photon energy = {x_peak * 1e3:.2f} GeV")
        print(f"[{name}] peak F = {f_peak:.4f}")
        print(f"[{name}] peak (dN/dt dx)/(n c sigma_T) = "
              f"{3 * f_peak / G:.5f} (limit {3 / 8:.3f})")
        print(f"[{name}] share of photons above x=0.5 = "
              f"{integral(G, 0.5) / total:.4f}")
        print(f"[{name}] share of photons above x=0.9 = "
              f"{integral(G, 0.9) / total:.4f}")
        print(f"[{name}] asymptotic total/(n c sigma_T) = "
              f"{1.5 / G * (np.log(G) - 0.5):.5f}")
        print(f"[{name}] asymptotic mean x = "
              f"{1 - 4 / (3 * (np.log(G) - 0.5)):.5f}")
        for x in (0.1, 0.5, 0.9, 0.98):
            print(f"[{name}] x = {x:.2f}: F = {shape_x(x, G):.4f}, "
                  f"fixed-x limit = {1 + x * x / (2 * (1 - x)):.4f}")
print(f"Gamma where upper peak equals F(x->0)=1: {G_equal:.3f}")
for g, share in shares.items():
    print(f"share above x=0.9 at Gamma = {g:.0e}: {share:.4f}")
for g, dev in good.items():
    print(f"deviation from exact, Gamma={g:g}, gamma=1e4: {dev:.4f}")
print(f"deviation from exact, Gamma=1, gamma=2: {slow_electron:.4f}")
print(f"deviation from exact, Gamma=100, gamma=50: {hard_photon:.4f}")
print("all tests passed")
```

It prints:

```
photon energy = 10.0 eV
photon density = 1.0e+12 m^-3
electron rest energy = 510999.0 eV
Thomson cross section = 6.65246e-29 m^2
n c sigma_T = 1.9944e-08 s^-1
[1 GeV] gamma = 1.95695e+03
[1 GeV] Gamma = 0.15319
[1 GeV] upper edge x = 0.13284
[1 GeV] total rate / (n c sigma_T) = 0.91106
[1 GeV] total rate = 1.8170e-08 s^-1
[1 GeV] mean x = 0.04494
[1 GeV] mean photon energy = 0.044937 GeV
[1 GeV] median x = 0.03823
[1 GeV] (4/3) gamma^2 eps = 0.051062 GeV
[1 TeV] gamma = 1.95695e+06
[1 TeV] Gamma = 153.18632
[1 TeV] upper edge x = 0.99351
[1 TeV] total rate / (n c sigma_T) = 0.04315
[1 TeV] total rate = 8.6065e-10 s^-1
[1 TeV] mean x = 0.71436
[1 TeV] mean photon energy = 714.36 GeV
[1 TeV] median x = 0.83941
[1 TeV] peak q = 0.50066
[1 TeV] peak x = 0.98713
[1 TeV] estimate 1 - 2/Gamma = 0.98694
[1 TeV] peak photon energy = 987.13 GeV
[1 TeV] peak F = 19.2084
[1 TeV] peak (dN/dt dx)/(n c sigma_T) = 0.37618 (limit 0.375)
[1 TeV] share of photons above x=0.5 = 0.7637
[1 TeV] share of photons above x=0.9 = 0.4009
[1 TeV] asymptotic total/(n c sigma_T) = 0.04437
[1 TeV] asymptotic mean x = 0.70577
[1 TeV] x = 0.10: F = 0.9958, fixed-x limit = 1.0056
[1 TeV] x = 0.50: F = 1.1891, fixed-x limit = 1.2500
[1 TeV] x = 0.90: F = 4.5308, fixed-x limit = 5.0500
[1 TeV] x = 0.98: F = 16.7159, fixed-x limit = 25.0100
Gamma where upper peak equals F(x->0)=1: 7.102
share above x=0.9 at Gamma = 1e+02: 0.3485
share above x=0.9 at Gamma = 1e+04: 0.6790
share above x=0.9 at Gamma = 1e+06: 0.7899
share above x=0.9 at Gamma = 1e+08: 0.8439
deviation from exact, Gamma=0.1, gamma=1e4: 0.0015
deviation from exact, Gamma=1, gamma=1e4: 0.0017
deviation from exact, Gamma=100, gamma=1e4: 0.0016
deviation from exact, Gamma=1, gamma=2: 0.3372
deviation from exact, Gamma=100, gamma=50: 0.0251
all tests passed
```
